# Divergence of the s1/2 Hyperfine Integral for a Point Nucleus: a program that tests the result

```python
# Result under test: for a point nucleus the s1/2 magnetic hyperfine integral
#   I = -Integral P Q / r^2 dr   (P, Q: large and small Dirac radial functions)
# is finite only if gamma = sqrt(1-(Z alpha)^2) > 1/2, i.e. Z alpha < sqrt(3)/2,
# while the 1s energy m c^2 gamma stays real up to Z alpha = 1.
# Symbols: zeta = Z alpha, x = Z r/a0, eps = E/(m c^2) with rest energy,
# F = I divided by its nonrelativistic 1s value, X = Z R/a0 for nuclear radius R.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import solve_ivp, simpson, quad
from scipy.optimize import brentq
from scipy.special import gammainc

alpha = sc.fine_structure
a0 = sc.physical_constants["Bohr radius"][0]
a0_fm = a0 * 1e15
mc2_keV = sc.m_e * sc.c**2 / sc.e / 1e3


def gam(Z):
    return np.sqrt(1 - (Z * alpha)**2)


def point_factor(Z):
    g = gam(Z)
    return 1 / (g * (2 * g - 1))


def outside_factor(Z, X):
    g = gam(Z)
    return float(2 * mp.gammainc(2 * g - 1, 2 * X) / mp.gamma(2 * g + 1))


def integrate_radial(zeta, eps, X, t_grid, start):
    """Radial Dirac equations for kappa=-1 in t=ln x; X=0 is a point charge."""
    def rhs(t, y):
        x = np.exp(t)
        u = 1.0 if x >= X else (x / X) * (3 - (x / X)**2) / 2
        return [y[0] + (zeta * u + (1 + eps) * x / zeta) * y[1],
                -y[1] - (zeta * u - (1 - eps) * x / zeta) * y[0]]
    sol = solve_ivp(rhs, (t_grid[0], t_grid[-1]), start, method="DOP853",
                    t_eval=t_grid, rtol=1e-10, atol=1e-20)
    assert sol.success
    return sol.y


def bound_state(Z, X=0.0, n=1):
    """Shooting solution: returns eps and n^3 I/(alpha Z^3/a0^2)."""
    zeta = Z * alpha
    x_start = 1e-18 if X == 0 else 1e-6 * X
    t_out = np.linspace(np.log(x_start), 0.0, 4001)
    t_in = np.linspace(np.log(30.0 * n), 0.0, 1001)

    def both(eps, full):
        to = t_out if full else t_out[[0, -1]]
        ti = t_in if full else t_in[[0, -1]]
        yo = integrate_radial(zeta, eps, X, to, [1.0, 0.0])
        tail = -np.sqrt((1 - eps) / (1 + eps))
        yi = integrate_radial(zeta, eps, X, ti, [1.0, tail])
        return yo, yi

    def mismatch(eps):
        yo, yi = both(eps, False)
        a, b = yo[:, -1], yi[:, -1]
        return (a[0] * b[1] - a[1] * b[0]) / np.hypot(*a) / np.hypot(*b)

    scale = zeta**2 / (2 * n**2)
    eps = brentq(mismatch, 1 - 1.9 * scale, 1 - 0.8 * scale, xtol=1e-13)
    yo, yi = both(eps, True)
    yi = yi * (yo[:, -1] @ yi[:, -1]) / (yi[:, -1] @ yi[:, -1])
    norm = hyper = 0.0
    for t, y in ((t_out, yo), (t_in[::-1], yi[:, ::-1])):
        x = np.exp(t)
        norm += simpson((y[0]**2 + y[1]**2) * x, x=t)
        hyper -= simpson(y[0] * y[1] / x, x=t)
    return eps, n**3 * hyper / norm / zeta


# Angular factor from explicit Dirac matrices; six directions average
# quadratic functions of the unit vector exactly.
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
dirac = [np.kron([[0, 1], [1, 0]], s) for s in pauli]
angular = 0.0
for d in np.vstack([np.eye(3), -np.eye(3)]):
    up = np.array([1, 0], complex)
    low = -1j * np.einsum("i,ijk->jk", d, pauli) @ up
    psi = np.concatenate([up, low])
    operator = d[0] * dirac[1] - d[1] * dirac[0]
    angular += (psi.conj() @ operator @ psi).real / 6
assert abs(angular + 4 / 3) < 1e-12

# Nonrelativistic limit against the Fermi contact energy (per unit dipole, Z=1)
limit = sc.e * sc.c * sc.mu_0 / (4 * np.pi) * (-angular) * alpha / a0**2
mu_B = sc.physical_constants["Bohr magneton"][0]
contact = 2 * sc.mu_0 / 3 * mu_B / (np.pi * a0**3)
assert abs(limit / contact - 1) < 1e-7

# Energies and hyperfine factors from shooting against closed forms
shoot = {}
for Z in (80, 100):
    shoot[Z] = bound_state(Z)
    assert abs(shoot[Z][0] - gam(Z)) < 1e-7
    assert abs(shoot[Z][1] / point_factor(Z) - 1) < 1e-5
eps_125 = bound_state(125)[0]
assert abs(eps_125 - gam(125)) < 1e-6     # energy is regular past the limit
eps_2s = bound_state(100, n=2)[0]
assert abs(eps_2s - np.sqrt((1 + gam(100)) / 2)) < 1e-7

# Small-r power of P Q / r^2 and ratio Q/P, from a generic starting ratio
powers = {}
for Z, eps in ((100, eps_2s), (125, eps_125)):
    t = np.log([1e-18, 1e-7, 1e-6])
    y = integrate_radial(Z * alpha, eps, 0.0, t, [1.0, 0.0])
    f = np.log(np.abs(y[0] * y[1])) - 2 * t
    powers[Z] = (f[2] - f[1]) / (t[2] - t[1])
    assert abs(powers[Z] - (2 * gam(Z) - 2)) < 1e-4
    assert abs(y[1, 1] / y[0, 1] + (1 - gam(Z)) / (Z * alpha)) < 1e-4

# Cut-off integral by quadrature of the explicit 1s functions
Z_limit = np.sqrt(3) / 2 / alpha


def cut_quadrature(Z, X):
    g, zeta = gam(Z), Z * alpha
    q = -(1 - g) / zeta
    top = np.log(40.0)
    norm = quad(lambda x: (1 + q * q) * x**(2 * g) * np.exp(-2 * x), 0, 40,
                epsabs=1e-12, epsrel=1e-10, limit=200)[0]
    val = quad(lambda t: -q * np.exp((2 * g - 1) * t - 2 * np.exp(t)),
               np.log(X), top, epsabs=1e-12, epsrel=1e-10, limit=200)[0]
    return val / norm / zeta


for Z in (100, 118, 125):
    for X in (1e-2, 1e-5):
        assert abs(cut_quadrature(Z, X) / outside_factor(Z, X) - 1) < 1e-6
decade_gain = cut_quadrature(Z_limit, 1e-8) - cut_quadrature(Z_limit, 1e-7)
assert abs(decade_gain - 2 * np.log(10)) < 1e-5

# Charged sphere: point value recovered below the limit, power growth above it
R = 7.0


def sphere(Z, radius):
    return bound_state(Z, Z * radius / a0_fm)


assert abs(sphere(80, 1e-6 * R)[1] / point_factor(80) - 1) < 1e-3
small = [sphere(125, r)[1] for r in (1e-5, 1e-6, 1e-7)]
growth = (small[2] - small[1]) / (small[1] - small[0])
assert abs(growth / 10**(1 - 2 * gam(125)) - 1) < 1e-2

print(f"inverse fine-structure constant: {1/alpha:.3f}")
print(f"electron rest energy: {mc2_keV:.3f} keV")
print(f"Bohr radius: {a0_fm:.1f} fm; chosen nuclear radius R: {R:.1f} fm")
print(f"angular factor multiplying P Q: {angular:.4f}")
print(f"hyperfine limit sqrt(3)/2: Z alpha = {np.sqrt(3)/2:.5f}")
print(f"hyperfine limit: Z = {Z_limit:.2f}")
print(f"energy limit: Z = {1/alpha:.2f}")
print(f"1s total energy at hyperfine limit: {mc2_keV*gam(Z_limit):.1f} keV")
print(f"1s binding at hyperfine limit: {mc2_keV*(1-gam(Z_limit)):.1f} keV")
print(f"1s total energy, point, Z=137: {mc2_keV*gam(137):.2f} keV")
print(f"power of r in PQ/r^2, 2s, Z=100, numerical: {powers[100]:.4f}")
print(f"power of r in PQ/r^2, 1s, Z=125, numerical: {powers[125]:.4f}")
for Z in (80, 100):
    print(f"Z={Z}: F point by shooting {shoot[Z][1]:.5f}")
print("Point nucleus: Z, Z alpha, gamma, F, fraction of F from r<R")
for Z in (50, 80, 100, 110, 118):
    inside = gammainc(2 * gam(Z) - 1, 2 * Z * R / a0_fm)
    print(f"  {Z}  {Z*alpha:.5f}  {gam(Z):.5f}  "
          f"{point_factor(Z):.4f}  {inside:.4f}")
print("R = 7 fm: Z, X, F_out (cut-off), F sphere, 1s total energy in keV")
for Z in (80, 100, 118, 119, 125, 137):
    X = Z * R / a0_fm
    estimate = outside_factor(Z, X)
    eps, F = sphere(Z, R)
    if Z <= 118:
        assert 0.5 < F / estimate < 2
    print(f"  {Z}  {X:.5f}  {estimate:.3f}  {F:.3f}  {eps*mc2_keV:.2f}")
print("Shrinking sphere: R in fm, F at Z=80, F at Z=125")
previous = 0.0
for r in (7.0, 0.7, 0.07, 0.007):
    F80, F125 = sphere(80, r)[1], sphere(125, r)[1]
    assert F125 > previous
    previous = F125
    print(f"  {r:.3f}  {F80:.4f}  {F125:.3f}")
print(f"gain in F per decade of cut-off at the limit: {decade_gain:.4f}")
print(f"growth of gains per decade, Z=125, sphere: {growth:.4f}")
print(f"growth of gains, 10^(1-2 gamma), Z=125: {10**(1-2*gam(125)):.4f}")
print("checks complete")
```

It prints:

```
inverse fine-structure constant: 137.036
electron rest energy: 510.999 keV
Bohr radius: 52917.7 fm; chosen nuclear radius R: 7.0 fm
angular factor multiplying P Q: -1.3333
hyperfine limit sqrt(3)/2: Z alpha = 0.86603
hyperfine limit: Z = 118.68
energy limit: Z = 137.04
1s total energy at hyperfine limit: 255.5 keV
1s binding at hyperfine limit: 255.5 keV
1s total energy, point, Z=137: 11.71 keV
power of r in PQ/r^2, 2s, Z=100, numerical: -0.6325
power of r in PQ/r^2, 1s, Z=125, numerical: -1.1804
Z=80: F point by shooting 1.97442
Z=100: F point by shooting 3.98021
Point nucleus: Z, Z alpha, gamma, F, fraction of F from r<R
  50  0.36487  0.93106  1.2458  0.0251
  80  0.58379  0.81191  1.9744  0.0999
  100  0.72974  0.68373  3.9802  0.2938
  110  0.80271  0.59637  8.6997  0.5471
  118  0.86109  0.50846  116.2837  0.9516
R = 7 fm: Z, X, F_out (cut-off), F sphere, 1s total energy in keV
  80  0.01058  1.777  1.790  414.94
  100  0.01323  2.811  2.796  349.79
  118  0.01561  5.629  5.140  262.93
  119  0.01574  5.930  5.356  256.93
  125  0.01654  8.522  6.977  217.27
  137  0.01812  43.577  12.946  112.21
Shrinking sphere: R in fm, F at Z=80, F at Z=125
  7.000  1.7896  6.977
  0.700  1.9311  17.147
  0.070  1.9641  33.005
  0.007  1.9720  57.021
gain in F per decade of cut-off at the limit: 4.6052
growth of gains per decade, Z=125, sphere: 1.5149
growth of gains, 10^(1-2 gamma), Z=125: 1.5149
checks complete
```
